# Critical water-removal time for runaway etching of silica in HF vapour: test program

```python
"""
Result under test: silica etched by HF vapour at a rate k*w (SiO2 units per
area and time, w = adsorbed water per area) releases two waters per SiO2 unit.
The water multiplies exponentially if and only if tau > 1/(2k), where tau is
the mean TOTAL time a water molecule is adsorbed before it leaves for good.
With single-stay time t_stay, readsorption rate a_back of gas water and gas
exchange time t_gas:  tau = t_stay*(1 + a_back*t_gas).
Areas are in nm^2, times in s, energies in eV, temperatures in K.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

KB = const.k / const.e                    # eV/K
# ---------- rough typical inputs ----------
MASS_DENSITY = 2.2                        # g/cm^3, silica
MOLAR_MASS = 60.08                        # g/mol, SiO2
MONOLAYER = 10.0                          # water molecules per nm^2
RATE_MONO = 100.0                         # nm/min at one monolayer
E_BIND = 0.45                             # eV
ATTEMPT = 1e13                            # 1/s
STICK = 1.0
HEIGHT = 0.02                             # m, gas volume / oxide area
T_GAS = 5.0                               # s
P_HF, P_WATER, P_TOTAL = 20.0, 0.01, 50.0  # Torr
T_WARM, T_COOL = 310.0, 290.0             # K
D_ATM = 0.25                              # cm^2/s, water in gas at 760 Torr
HEAT = 1.0                                # eV released per SiO2 unit

rho = MASS_DENSITY / MOLAR_MASS * const.N_A * 1e-21      # SiO2 per nm^3
k_etch = rho * RATE_MONO / 60 / MONOLAYER                # 1/s
tau_crit = 1 / (2 * k_etch)


def stay_time(T, energy=E_BIND):
    return np.exp(energy / (KB * T)) / ATTEMPT


def mean_speed(T):
    return np.sqrt(8 * const.k * T / (np.pi * 18.015 * const.atomic_mass))


def back_rate(T):
    return STICK * mean_speed(T) / (4 * HEIGHT)


def removal_time(T, energy=E_BIND, gas_factor=1.0):
    return stay_time(T, energy) * (1 + back_rate(T) * T_GAS * gas_factor)


def inventory(p_torr, T):
    """gas molecules per nm^2 of oxide"""
    return p_torr * const.torr / (const.k * T) * HEIGHT * 1e-18


def critical_temperature(energy=E_BIND, gas_factor=1.0, activation=0.0):
    def excess(T):
        k = k_etch * np.exp(-activation / KB * (1 / T - 1 / 300.0))
        return np.log(2 * k * removal_time(T, energy, gas_factor))
    return brentq(excess, 230, 420)


# ---------- test: two waters per SiO2 from atom balance ----------
# columns SiO2, HF, SiF4, H2O; rows Si, O, H, F; products negative
atoms = sp.Matrix([[1, 0, -1, 0], [2, 0, 0, -1], [0, 1, 0, -2], [0, 1, -4, 0]])
balance = atoms.nullspace()
assert len(balance) == 1
balance = balance[0] / balance[0][0]
assert list(balance) == [1, 4, 1, 2]

# ---------- test: one pool with supply, below, at and above threshold -------
for ratio in (0.6, 1.0, 1.4):
    run = solve_ivp(lambda t, y: [1 + ratio * y[0] - y[0]], (0, 6), [0.0],
                    rtol=1e-10, atol=1e-12)
    closed = 6.0 if ratio == 1 else (np.exp((ratio - 1) * 6) - 1) / (ratio - 1)
    assert abs(run.y[0, -1] / closed - 1) < 1e-7

# ---------- test: fixed adsorbed lifetime, births counted step by step ------
for ratio in (0.7, 1.5):
    n_age, n_steps = 200, 3000
    dt = 1.0 / n_age
    births = np.ones(n_age + n_steps)
    for n in range(n_age, n_age + n_steps):
        past = births[n - n_age + 1:n].sum() + births[n - n_age] / 2
        births[n] = ratio * dt * past / (1 - ratio * dt / 2)
    seen = np.log(births[-1] / births[-1 - n_age])
    span = (1e-6, 5.0) if ratio > 1 else (-10.0, -1e-6)
    root = brentq(lambda x: ratio * (1 - np.exp(-x)) / x - 1, *span)
    assert abs(seen - root) < 1e-3 and (seen > 0) == (ratio > 1)

# ---------- test: random families with repeated visits to the surface -------
rng = np.random.default_rng(7)
returns, n_fam = 3.0, 200000
k_small = 0.5 / (2 * (1 + returns))       # 2*k*tau = 0.5 for unit stay time
size = np.ones(n_fam)
who, alive = np.arange(n_fam), np.ones(n_fam, dtype=int)
while who.size:
    visits = alive + rng.negative_binomial(alive, 1 / (1 + returns))
    children = 2 * rng.poisson(k_small * rng.gamma(visits, 1.0))
    size[who] += children
    who, alive = who[children > 0], children[children > 0]
family_mean = size.mean()
family_error = size.std() / np.sqrt(n_fam)
assert abs(family_mean - 1 / (1 - 0.5)) < 5 * family_error


# ---------- surface, gas and optional inert wall pools ----------
def pools(T, k, wall=0.0, born_adsorbed=1.0):
    stay, back = stay_time(T), back_rate(T)
    m = np.array([[2 * k * born_adsorbed - 1 / stay, back, 0],
                  [2 * k * (1 - born_adsorbed) + 1 / stay,
                   -back * (1 + wall) - 1 / T_GAS, 1 / stay],
                  [0, wall * back, -1 / stay]])
    return m if wall else m[:2, :2]


def growth(T, k, **options):
    return np.linalg.eigvals(pools(T, k, **options)).real.max()


for T in (T_WARM, T_COOL):
    for wall in (0.0, 3.0):
        k_zero = brentq(lambda k: growth(T, k, wall=wall), 0.1, 50)
        assert abs(2 * k_zero * removal_time(T) - 1) < 1e-5
    k_zero = brentq(lambda k: growth(T, k, born_adsorbed=0.0), 0.1, 50)
    tau_from_gas = stay_time(T) * back_rate(T) * T_GAS
    assert abs(2 * k_zero * tau_from_gas - 1) < 1e-5

T_crit = critical_temperature()
T_eig = brentq(lambda T: growth(T, k_etch), 270, 340)
assert abs(T_crit - T_eig) < 1e-3

tau_warm, tau_cool = removal_time(T_WARM), removal_time(T_COOL)
gain_warm, gain_cool = 2 * k_etch * tau_warm, 2 * k_etch * tau_cool
assert gain_warm < 1 < gain_cool
lam = growth(T_COOL, k_etch)
lam_wall = growth(T_COOL, k_etch, wall=3.0)
assert abs(lam * (tau_cool + T_GAS) / (gain_cool - 1) - 1) < 1e-3
assert abs(lam_wall * (4 * tau_cool + T_GAS) / (gain_cool - 1) - 1) < 1e-3

# ---------- warm wafer: steady state with water in the feed ----------
feed_warm = inventory(P_WATER, T_WARM) / T_GAS
w_steady = np.linalg.solve(pools(T_WARM, k_etch), [0, -feed_warm])[0]
w_inert = np.linalg.solve(pools(T_WARM, 0.0), [0, -feed_warm])[0]
w_formula = (feed_warm * back_rate(T_WARM) * T_GAS * stay_time(T_WARM)
             / (1 - gain_warm))
assert abs(w_steady / w_formula - 1) < 1e-6


# ---------- cool wafer: run in time, with or without HF depletion ----------
hf_full = inventory(P_HF, T_COOL)
feed_cool = inventory(P_WATER, T_COOL) / T_GAS


def run_cool(t_end, feed, seed, deplete):
    stay, back = stay_time(T_COOL), back_rate(T_COOL)

    def rhs(t, y):
        w, gas, hf, depth = y
        k = k_etch * hf / hf_full
        return [2 * k * w - w / stay + back * gas,
                feed + w / stay - (back + 1 / T_GAS) * gas,
                (hf_full - hf) / T_GAS - 4 * k * w * deplete,
                k * w / rho]

    def full_layer(t, y):
        return y[0] - MONOLAYER
    full_layer.direction = 1
    return solve_ivp(rhs, (0, t_end), [seed, 0, hf_full, 0], method="LSODA",
                     rtol=1e-8, atol=1e-9, events=full_layer)


ideal = run_cool(100, feed_cool, 0.0, 0.0)
t_ideal = ideal.t_events[0][0]
w_feed_cool = feed_cool * back_rate(T_COOL) * T_GAS * stay_time(T_COOL)
t_formula = np.log(1 + (gain_cool - 1) * MONOLAYER / w_feed_cool) / lam
assert abs(t_ideal / t_formula - 1) < 2e-3

real = run_cool(100, feed_cool, 0.0, 1.0)
t_real = real.t_events[0][0]
depth_real = real.y_events[0][0][3]

limit = run_cool(2000, 0.0, 1.0, 1.0)
w_end, gas_end, hf_end = limit.y[:3, -1]
gain_end = gain_cool * hf_end / hf_full
rate_end = k_etch * hf_end / hf_full * w_end             # SiO2 per nm^2 s
rate_limit = hf_full * (1 - 1 / gain_cool) / (4 * T_GAS)
assert abs(gain_end - 1) < 1e-3
assert abs(rate_end / rate_limit - 1) < 1e-3

# ---------- neglected: slow diffusion through the gas height ----------
D = D_ATM * 760 / P_TOTAL                 # cm^2/s
h_cm = HEIGHT * 100
x = h_cm / np.sqrt(D * T_GAS)
gas_factor = x / np.tanh(x)
cells = 400
dx = h_cm / cells
lap = (np.diag(-2 * np.ones(cells)) + np.diag(np.ones(cells - 1), 1)
       + np.diag(np.ones(cells - 1), -1))
lap[0, 0] = lap[-1, -1] = -1
source = np.zeros(cells)
source[0] = -1 / dx                       # unit flux leaves the surface
profile = np.linalg.solve(D / dx**2 * lap - np.eye(cells) / T_GAS, source)
surface_density = profile[0] + dx / (2 * D)
assert abs(surface_density * h_cm / T_GAS / gas_factor - 1) < 1e-3

# ---------- other neglected effects ----------
T_diff = critical_temperature(gas_factor=gas_factor)
T_strong = critical_temperature(energy=E_BIND + 0.02)
T_weak = critical_temperature(energy=E_BIND - 0.02)
T_act = critical_temperature(activation=0.1)
hf_used = 4 * k_etch * MONOLAYER * T_GAS / hf_full
heat_flux = HEAT * const.e * k_etch * MONOLAYER * 1e18   # W/m^2


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("product waters per SiO2 unit", int(balance[3]), "", "d")
show("random families at 2k tau = 0.5, mean size", family_mean, "", ".3f")
show("  standard error of that mean", family_error, "", ".3f")
show("input silica density", MASS_DENSITY, "g/cm3")
show("input water monolayer", MONOLAYER, "per nm2")
show("input etch rate at one monolayer", RATE_MONO, "nm/min")
show("input binding energy", E_BIND, "eV")
show("input attempt rate", ATTEMPT, "1/s")
show("input sticking probability", STICK)
show("input gas height", HEIGHT * 100, "cm")
show("input gas exchange time", T_GAS, "s")
show("input HF pressure", P_HF, "Torr")
show("input water pressure in feed", P_WATER, "Torr")
show("input total pressure", P_TOTAL, "Torr")
show("SiO2 number density", rho, "per nm3")
show("rate constant k", k_etch, "1/s")
show("critical removal time", tau_crit, "s")
show("critical temperature", T_crit, "K", ".1f")
for name, T in (("warm", T_WARM), ("cool", T_COOL)):
    show(f"{name} wafer temperature", T, "K")
    show(f"{name} single-stay time", stay_time(T) * 1e6, "microseconds")
    show(f"{name} mean returns to surface", back_rate(T) * T_GAS)
    show(f"{name} removal time tau", removal_time(T), "s")
    show(f"{name} 2k tau", 2 * k_etch * removal_time(T))
show("warm coverage without product water", w_inert, "per nm2")
show("warm steady coverage", w_steady, "per nm2")
show("warm amplification", w_steady / w_inert)
show("warm steady etch rate", k_etch * w_steady / rho * 60, "nm/min")
show("cool growth rate", lam, "1/s")
show("cool e-folding time", 1 / lam, "s")
show("cool e-folding time if gas water were ignored",
     1 / (2 * k_etch - 1 / tau_cool), "s")
show("cool e-folding time with inert walls of 3x area", 1 / lam_wall, "s")
show("cool time to monolayer, steady HF", t_ideal, "s")
show("cool time to monolayer, HF depleting", t_real, "s")
show("cool depth etched by then, HF depleting", depth_real, "nm")
show("depleted limit, 2k tau", gain_end, "", ".4f")
show("depleted limit, etch rate", rate_end / rho * 60, "nm/min")
show("depleted limit, coverage", w_end / MONOLAYER, "monolayers")
show("neglected: diffusion factor on returns", gas_factor)
show("  shift of critical temperature", T_diff - T_crit, "K", "+.2f")
show("neglected: binding +0.02 eV, shift", T_strong - T_crit, "K", "+.1f")
show("neglected: binding -0.02 eV, shift", T_weak - T_crit, "K", "+.1f")
show("neglected: 0.1 eV activation of k, shift", T_act - T_crit, "K", "+.2f")
show("neglected: HF share used at monolayer rate", 100 * hf_used, "%", ".1f")
show("neglected: heating at 5 W/m2K, monolayer rate", heat_flux / 5, "K")
show("neglected: warm site filling", 100 * w_steady / MONOLAYER, "%", ".1f")
print("checks complete")
```

It prints:

```
product waters per SiO2 unit: 2
random families at 2k tau = 0.5, mean size: 1.997
  standard error of that mean: 0.007
input silica density: 2.2 g/cm3
input water monolayer: 10 per nm2
input etch rate at one monolayer: 100 nm/min
input binding energy: 0.45 eV
input attempt rate: 1e+13 1/s
input sticking probability: 1
input gas height: 2 cm
input gas exchange time: 5 s
input HF pressure: 20 Torr
input water pressure in feed: 0.01 Torr
input total pressure: 50 Torr
SiO2 number density: 22.05 per nm3
rate constant k: 3.675 1/s
critical removal time: 0.136 s
critical temperature: 299.8 K
warm wafer temperature: 310 K
warm single-stay time: 2.069 microseconds
warm mean returns to surface: 3.773e+04
warm removal time tau: 0.07806 s
warm 2k tau: 0.5738
cool wafer temperature: 290 K
cool single-stay time: 6.612 microseconds
cool mean returns to surface: 3.649e+04
cool removal time tau: 0.2413 s
cool 2k tau: 1.773
warm coverage without product water: 0.09726 per nm2
warm steady coverage: 0.2282 per nm2
warm amplification: 2.346
warm steady etch rate: 2.282 nm/min
cool growth rate: 0.1476 1/s
cool e-folding time: 6.776 s
cool e-folding time if gas water were ignored: 0.3119 s
cool e-folding time with inert walls of 3x area: 7.712 s
cool time to monolayer, steady HF: 21.83 s
cool time to monolayer, HF depleting: 22.19 s
cool depth etched by then, HF depleting: 9.969 nm
depleted limit, 2k tau: 1.0000
depleted limit, etch rate: 790.3 nm/min
depleted limit, coverage: 14.02 monolayers
neglected: diffusion factor on returns: 1.069
  shift of critical temperature: +1.19 K
neglected: binding +0.02 eV, shift: +13.7 K
neglected: binding -0.02 eV, shift: -13.7 K
neglected: 0.1 eV activation of k, shift: -0.05 K
neglected: HF share used at monolayer rate: 5.5 %
neglected: heating at 5 W/m2K, monolayer rate: 1.178 K
neglected: warm site filling: 2.3 %
checks complete
```
